# A momentum-transfer cross section from the mobility of Ar+ in argon

**Problem.** Suppose that a measurement of the low-field reduced mobility of Ar+ in argon at 300 K has given $K_0=1.53\ \mathrm{cm^2/(V\,s)}$; the number is an input of this exercise, not a recommended value. Use first-order kinetic theory to infer an effective momentum-transfer cross section. State which average over energy it represents, and estimate how far a fast Ar+ ion travels between charge transfers in argon at 10 mTorr and 300 K.

## A tempting solution

First-order theory gives the mobility of an ion in a gas of number density $N$ as

$$K=\frac{3q}{16N}\sqrt{\frac{2\pi}{\mu kT}}\,\frac1\Omega ,$$

where $q$ is the ion charge, $\mu$ the reduced mass of ion and atom, and $\Omega$ the effective cross section. The gas is at 300 K, so at one atmosphere its density is

$$N=2.6868\times10^{25}\times\frac{273.15}{300}=2.446\times10^{25}\ \mathrm{m^{-3}}.$$

Setting $K=1.53\times10^{-4}\ \mathrm{m^2/(V\,s)}$ gives $\Omega=1.716\times10^{-14}\ \mathrm{cm^2}$. Since Ar+ in argon loses momentum by charge transfer, this is taken as the charge-transfer cross section. At 10 mTorr the density is $3.219\times10^{20}\ \mathrm{m^{-3}}$, and the distance between transfers comes out as

$$\frac{1}{3.219\times10^{20}\times1.716\times10^{-18}}=1.81\times10^{-3}\ \mathrm m=0.181\ \mathrm{cm}.$$

## Where it fails

The mobility formula is sound, but two quantities have been misread.

The first is $K_0$. A reduced mobility is not the mobility at one atmosphere and the temperature of the experiment. It is defined by

$$K_0=K\,\frac{N}{N_0},\qquad N_0=2.6868\times10^{25}\ \mathrm{m^{-3}},$$

where $N_0$ is the density at 273.15 K and one atmosphere. The definition removes the factor $1/N$ from $K$; it does not cool the collisions. Therefore $N_0$ accompanies $K_0$, while 300 K remains in $kT$. The wrong density raises $\Omega$ by the factor $300/273.15=1.098$.

The second is $\Omega$. It measures momentum loss, and a charge transfer can remove more momentum than one isotropic collision. The derivation below gives the factor.

## Momentum loss in one collision

Let an ion of velocity $\mathbf v$ meet an atom of velocity $\mathbf V$, with $\mathbf g=\mathbf v-\mathbf V$. The masses are both $m$, neglecting the electron mass, so $\mu=m/2$. The ion velocity is the centre-of-mass velocity plus $\mathbf g/2$. The first part is conserved, and the ion momentum changes by $m(\mathbf g'-\mathbf g)/2=\mu(\mathbf g'-\mathbf g)$.

The collision conserves kinetic energy, so $|\mathbf g'|=|\mathbf g|$. Averaging over the azimuth about $\mathbf g$ leaves $\mathbf g'\to\mathbf g\cos\theta$. The mean loss is $\mu\mathbf g(1-\cos\theta)$, which suggests the definition

$$Q_m(g)=\int(1-\cos\theta)\,d\sigma .$$

Collisions occur at the rate $Ng\,d\sigma$. In a steady drift along $z$ the electric force balances the mean loss per unit time:

$$qE=N\mu\langle g\,g_zQ_m(g)\rangle .$$

In a charge transfer without deflection, the atom becomes the ion and keeps its own velocity. If $\mathbf g'$ denotes new ion minus new atom, then $\mathbf g'=-\mathbf g$. Thus $\theta=\pi$, $1-\cos\theta=2$, and in this limiting model

$$Q_m=2Q_{ct}.$$

Isotropic scattering has $\langle\cos\theta\rangle=0$, so its $Q_m$ equals its total cross section.

## The first-order average

First-order theory assumes that the ions have a Maxwellian distribution at gas temperature, shifted by a small drift velocity $v_d$. The ions are dilute, so they collide with atoms and not with one another.

To find the distribution of $\mathbf g$, put $\mathbf a=\mathbf v-\mathbf v_d$ and $\mathbf C=(\mathbf v+\mathbf V)/2$. Since $a^2+V^2=\tfrac12[(\mathbf a+\mathbf V)^2+(\mathbf a-\mathbf V)^2]$,

$$\frac m2(a^2+V^2)=m\left(\mathbf C-\frac{\mathbf v_d}{2}\right)^2+\frac\mu2(\mathbf g-\mathbf v_d)^2 .$$

Integration over $\mathbf C$ leaves a Maxwellian in $\mathbf g$, with mass $\mu$ and shift $\mathbf v_d$. To first order,

$$f(\mathbf g)=f_0(g)\left(1+\frac{\mu g_zv_d}{kT}\right).$$

The first term contributes nothing to the force because $g_z$ is odd. In the second, isotropy of $f_0$ replaces $g_z^2$ by $g^2/3$:

$$qE=\frac{N\mu^2v_d}{3kT}\langle g^3Q_m\rangle_0 .$$

Now set $x=\mu g^2/(2kT)$, the collision energy in units of $kT$. Then

$$g^5dg=\frac12\left(\frac{2kT}{\mu}\right)^3x^2dx,$$

and the Maxwellian average becomes

$$\langle g^3Q_m\rangle_0
=4\pi\left(\frac{\mu}{2\pi kT}\right)^{3/2}\int_0^\infty g^5Q_me^{-x}dg
=\frac{2}{\sqrt\pi}\left(\frac{2kT}{\mu}\right)^{3/2}\int_0^\infty x^2e^{-x}Q_m\,dx .$$

Because $\int_0^\infty x^2e^{-x}dx=2$, the normalized effective cross section is

$$\Omega=\frac12\int_0^\infty x^2e^{-x}Q_m(xkT)\,dx .$$

A constant $Q_m$ gives $\Omega=Q_m$. Substitution yields

$$qE=\frac{N\mu^2v_d}{3kT}\frac4{\sqrt\pi}\left(\frac{2kT}{\mu}\right)^{3/2}\Omega
=\frac83\sqrt{\frac{2\mu kT}{\pi}}\,N\Omega v_d .$$

Dividing by $E$ and solving for $K=v_d/E$,

$$K=\frac{3q}{8N\Omega}\sqrt{\frac{\pi}{2\mu kT}}
=\frac{3q}{16N\Omega}\sqrt{\frac{2\pi}{\mu kT}},$$

since $\sqrt{\pi/(2y)}=\tfrac12\sqrt{2\pi/y}$. This is the Mason-Schamp formula. With $KN=K_0N_0$,

$$\boxed{\Omega=\frac{3q}{16N_0K_0}\sqrt{\frac{2\pi}{\mu kT}}}$$

The friction integral was also evaluated directly, without expanding the shifted Maxwellian. The shift was $0.01\sqrt{2kT/\mu}$ and the cross section was $Q_m=\Omega_*(1-0.05\ln x)^2$, with $\Omega_*$ constant. The direct mobility was 0.999984 times the formula value.

## The corrected number

The reduced mass is $3.3168\times10^{-26}$ kg and $kT=4.1419\times10^{-21}$ J, so the square root is $2.1386\times10^{23}$ in SI units. With $q=1.6022\times10^{-19}$ C,

$$\Omega=\frac{3(1.6022\times10^{-19})(2.1386\times10^{23})}
{16(2.6868\times10^{25})(1.53\times10^{-4})}
=1.563\times10^{-18}\ \mathrm{m^2}.$$

Thus

$$\Omega=1.56\times10^{-14}\ \mathrm{cm^2},$$

or about $1.6\times10^{-14}\ \mathrm{cm^2}$. Changing $K_0$ to 1.52 or 1.54 $\mathrm{cm^2/(V\,s)}$ changes $\Omega$ to 1.573 or $1.553\times10^{-14}\ \mathrm{cm^2}$. This is a sensitivity, not a statement of the experimental uncertainty.

If undeflected charge transfer supplied all the momentum loss, then $Q_{ct}=\Omega/2=7.8\times10^{-15}\ \mathrm{cm^2}$. The mobility by itself does not establish that premise.

## Which energy does it describe?

Suppose $Q_m=A+B\ln x$ over the energies that matter. The weight $\tfrac12x^2e^{-x}$ is normalized, so

$$\Omega=A+B\,\frac12\int_0^\infty x^2e^{-x}\ln x\,dx=A+B\psi(3).$$

The last step uses $\Gamma'(3)/\Gamma(3)=\psi(3)$ and $\Gamma(3)=2$. Hence $\Omega$ equals $Q_m$ at

$$\varepsilon_*=kT e^{\psi(3)}=2.516\,kT=65\ \mathrm{meV}.$$

This is a centre-of-mass energy; an ion striking an atom at rest has twice as much, 130 meV, in the laboratory frame. For the curved law $(1-0.05\ln x)^2$, the average exceeds the value at $\varepsilon_*$ by 0.11%. A representative energy is therefore useful for a slowly varying cross section. It is less sharp for a steeper law: for $Q_m\propto x^{-1/2}$, the polarization form met below, the average exceeds the value at $\varepsilon_*$ by 5.4% and the matching energy is 58.5 meV. One mobility at one temperature cannot determine the slope, and still less the value at sheath energies of many electronvolts.

## How large is the first-order error?

For constant $Q_{ct}$ and undeflected transfer, the assumed ion distribution can be replaced by a solution of the linearised Boltzmann equation. Let $F$ be the normalized gas Maxwellian. A transfer at $\mathbf v$ removes an ion there and creates one with the velocity of the struck atom:

$$\frac{qE}{m}\frac{\partial f}{\partial v_z}
=NQ_{ct}\left[F(v)\int f(\mathbf v')|\mathbf v-\mathbf v'|d^3v'
-f(\mathbf v)\int F(v')|\mathbf v-\mathbf v'|d^3v'\right].$$

Write $f=F(1+\phi)$. The equilibrium terms cancel, and to first order the left side is $-qEv_zF/(kT)$. Division by $-NQ_{ct}F$ gives

$$\mathcal A\phi\equiv\nu(v)\phi(\mathbf v)-\int F(v')\phi(\mathbf v')|\mathbf v-\mathbf v'|d^3v'=Sv_z,$$

with $\nu(v)=\int F(v')|\mathbf v-\mathbf v'|d^3v'$ and $S=qE/(NQ_{ct}kT)$.

The sign of the first-order error follows from this equation. Define $(a,b)=\int Fab\,d^3v$. Exchanging the two velocities in the double integral shows that $\mathcal A$ is symmetric and that

$$(\psi,\mathcal A\psi)=\frac12\iint FF'|\mathbf v-\mathbf v'|(\psi-\psi')^2d^3v\,d^3v'\ge0 .$$

The full drift is $v_d=(v_z,\phi)=(\phi,\mathcal A\phi)/S$. First-order theory takes $\phi_1=cv_z$ and satisfies only the momentum moment, $c(v_z,\mathcal Av_z)=S(v_z,v_z)$. Its drift is therefore

$$v_{d,1}=\frac{S(v_z,v_z)^2}{(v_z,\mathcal Av_z)}.$$

The Cauchy-Schwarz inequality gives $(\phi,\mathcal Av_z)^2\le(\phi,\mathcal A\phi)(v_z,\mathcal Av_z)$. By symmetry its left side is $S^2(v_z,v_z)^2$, so $v_d\ge v_{d,1}$. In this model first-order theory cannot overestimate the weak-field mobility.

For the size, put $\phi=p(v)\cos\vartheta$, where $\vartheta$ is the angle from the field. With $v_<$ and $v_>$ the smaller and larger of $v,v'$, the part of $|\mathbf v-\mathbf v'|$ proportional to the cosine of the angle between them has coefficient $v_<^3/(5v_>^2)-v_<$. It follows by multiplying the Legendre series of $1/|\mathbf v-\mathbf v'|$ by $|\mathbf v-\mathbf v'|^2$. The angular integral supplies $4\pi/3$, leaving

$$\nu p(v)+\frac{4\pi}{3}\int_0^\infty v'^2F(v')
\left(v_<-\frac{v_<^3}{5v_>^2}\right)p(v')dv'=Sv .$$

Numerical solution gives a mobility 1.0268 times the first-order value. At fixed measured $K_0$, the inferred $Q_m$ must rise by that factor, from 1.563 to $1.605\times10^{-14}\ \mathrm{cm^2}$. This correction belongs to the constant charge-transfer model. It depends on the collision law: for $Q_{ct}\propto x^{-1/2}$ the collision rate is independent of speed, $\phi=cv_z$ is exact and the factor is 1, while isotropic scattering with constant $Q_m$ gives about 1.018.

A particle simulation with $Q_{ct}=\Omega/2$ tests the solution at 10 Td, where $1\ \mathrm{Td}=10^{-21}\ \mathrm{V\,m^2}$. It gives $K_0=1.556\pm0.003\ \mathrm{cm^2/(V\,s)}$, the uncertainty being one standard error. The zero-field solution predicts $1.53\times1.0268=1.571$. The two agree within the 1.5% allowed for noise and field dependence. The 1% difference exceeds the noise and has the sign expected from the decline at stronger fields.

With isotropic scattering and the same $Q_m$, the simulation gives $1.550\pm0.006\ \mathrm{cm^2/(V\,s)}$. These two very different angular laws have nearly the same weak-field mobility; at 100 Td they differ by about 4%. That supports using $Q_m$ as the main collision parameter, and it also shows why one weak-field mobility cannot identify the collision mechanism.

## Is polarization enough?

The ion polarizes the atom and attracts it with $V=-B/r^4$, where $B=\alpha e^2/(8\pi\varepsilon_0)$ and $\alpha$ is the polarizability volume. At collision energy $\varepsilon$ and impact parameter $b$, the effective potential is $\varepsilon b^2/r^2-B/r^4$. Its maximum lies at $r^2=2B/(\varepsilon b^2)$ and has height $\varepsilon^2b^4/(4B)$. Capture requires this height to be below $\varepsilon$, so $b^2<2\sqrt{B/\varepsilon}$ and

$$Q_L=2\pi\sqrt{\frac B\varepsilon}
=\pi\sqrt{\frac{2\alpha e^2}{4\pi\varepsilon_0\varepsilon}} .$$

For a rough argon value $\alpha=1.6\ \text{Å}^3$, $Q_L(kT)=1.33\times10^{-14}\ \mathrm{cm^2}$. Because $Q_L\propto x^{-1/2}$, the thermal average multiplies this by $\Gamma(5/2)/2=0.665$, giving $8.8\times10^{-15}\ \mathrm{cm^2}$. If captured pairs emerge isotropically, that is also their contribution to $\Omega$. Integrating the deflections outside the capture radius adds 21%, for a total of $1.06\times10^{-14}\ \mathrm{cm^2}$.

This elastic model accounts for about 68% of the inferred $\Omega$ and would give $K_0=2.25\ \mathrm{cm^2/(V\,s)}$. These figures depend on the assumed isotropy. If the captured orbits are instead followed to a point-like core, they contribute 0.898 of the capture value rather than 1, which gives 62% and the polarization limit $K_0=2.45\ \mathrm{cm^2/(V\,s)}$ for this rough $\alpha$ (it scales as $\alpha^{-1/2}$, and $\alpha=1.64\ \text{Å}^3$ gives 2.42); a hard core of radius about 3 Å gives about 54%. Resonant charge transfer outside the capture radius can supply the rest. If it occurs with probability $P$ in an encounter deflected by $\theta$, the mean momentum factor becomes

$$(1-P)(1-\cos\theta)+P(1+\cos\theta)=1-\cos\theta+2P\cos\theta .$$

For small deflections the addition is nearly $2P$. Inside the capture radius, exchange does not alter the average of an isotropic distribution. The comparison depends on that isotropy and on a pure $r^{-4}$ attraction, so it makes charge transfer a natural explanation but does not measure its cross section.

## The processing gas and the limit of weak field

At 10 mTorr and 300 K, $N=3.219\times10^{14}\ \mathrm{cm^{-3}}$. The actual weak-field mobility is

$$K=1.53\times\frac{2.6868\times10^{19}}{3.219\times10^{14}}
=1.28\times10^5\ \mathrm{cm^2/(V\,s)}.$$

A fast ion in nearly still gas has relative speed close to its own speed. Under the charge-transfer model its mean distance between transfers is

$$\lambda=\frac1{NQ_{ct}}
=\frac1{(3.219\times10^{14})(7.814\times10^{-15})}=0.40\ \mathrm{cm}.$$

This is 2.2 times the tempting answer: a factor 2 comes from the meaning of $Q_m$ and a factor 1.098 from the density. It is an estimate, because a cross section inferred near 65 meV has been carried to a fast ion. Using the corrected $Q_m=1.605\times10^{-14}\ \mathrm{cm^2}$ changes it only to 0.39 cm, but the energy dependence matters more. The real Ar+ charge-transfer cross section falls with energy: one empirical fit puts it near $3.5$ to $4.5\times10^{-15}\ \mathrm{cm^2}$ at 10 to 100 eV, which makes the distance about 0.7 to 0.9 cm, roughly twice this estimate. Part of this gap arises because $\Omega/2$ also counts the polarization scattering estimated above, which fades at high energy.

The mobility itself is more restricted. The expansion requires $v_d\ll\sqrt{2kT/\mu}$, which is about 500 m/s here. With $Q_{ct}$ and gas temperature held fixed, the simulations give:

| $E/N$ (Td) | $v_d$ (m/s) | $K_0$ (cm²/(V s)) |
|---:|---:|---:|
| 10 | 41.8 | 1.556 |
| 100 | 320 | 1.19 |
| 1000 | 1338 | 0.498 |

At 100 Td the mobility is 24% below the zero-field Boltzmann value, and at 1000 Td it is 68% below. These figures belong to constant $Q_{ct}$; a cross section that falls with energy gives a weaker decline, about 18% and 62% for an empirical Ar+/Ar fit. Putting the last mobility into the weak-field formula would return $1.563\times1.53/0.498=4.8$ in units of $10^{-14}\ \mathrm{cm^2}$, although the cross section in the simulation has not changed.

The opposite limit explains the trend. If gas motion is negligible, each transfer creates an ion at rest. It then accelerates at $a=qE/m$, and its probability of surviving to speed $v$ is $\exp[-NQ_{ct}v^2/(2a)]$, because it has travelled $v^2/(2a)$. Speed grows uniformly in time, so this is also the shape of the steady speed distribution. Its mean is

$$v_d=\frac{\int_0^\infty v e^{-NQ_{ct}v^2/(2a)}dv}{\int_0^\infty e^{-NQ_{ct}v^2/(2a)}dv}
=\sqrt{\frac{2qE}{\pi mNQ_{ct}}} .$$

The drift grows as $\sqrt{E/N}$, and $K_0$ falls as $(E/N)^{-1/2}$. At 1000 Td this law gives 1403 m/s, and the simulation, which retains thermal gas motion, lies 5% lower.

In the 10 mTorr gas, 10 Td corresponds to only 0.032 V/cm. A sheath field of roughly 100 V/cm would be about $3\times10^4$ Td. The weak-field mobility is then unusable, and a sheath thinner than $\lambda$ may be crossed with few collisions, so that even a local drift velocity loses its meaning. Gas heating is a milder effect: at 400 K and constant $Q_m$, first-order theory lowers $K_0$ by 13%, to 1.325 $\mathrm{cm^2/(V\,s)}$. At fixed pressure the density falls by a quarter, so the actual $K$ rises by 15% and $\lambda$ by 33%. The fine-structure states of Ar+, quantum scattering and the true energy dependence of $Q_m$ are outside this estimate.

## Table of computed values

```
Input reduced mobility: 1.53 cm^2/(V s)
Gas temperature: 300 K
Ion mass: 6.6335e-26 kg
Reduced mass: 3.3168e-26 kg
Thermal energy kT: 4.1419e-21 J
Thermal energy kT: 25.85 meV
Standard density N0: 2.6868e+25 m^-3
Factor sqrt(2 pi/(mu kT)): 2.1386e+23 s/(kg m)
Inferred Omega: 1.563e-18 m^2
Inferred Omega: 1.563e-14 cm^2
Equivalent Qct = Omega/2: 7.814e-15 cm^2
Omega if 300 K density is misused: 1.716e-14 cm^2
Omega for K0 = 1.54 cm^2/(V s): 1.553e-14 cm^2
Omega for K0 = 1.52 cm^2/(V s): 1.573e-14 cm^2
Representative energy / kT: 2.516 (ratio)
Representative energy: 65.05 meV
Sloping Qm: average / value there: 1.0011 (ratio)
Friction test: direct / formula mobility: 0.999984 (ratio)
Boltzmann / first-order mobility: 1.0268 (ratio)
Qm corrected in charge-transfer model: 1.605e-14 cm^2
Simulated K0, charge transfer, 10 Td: 1.556 cm^2/(V s)
  its standard error: 0.0031 cm^2/(V s)
Simulated K0, isotropic, 10 Td: 1.55 cm^2/(V s)
  its standard error: 0.0055 cm^2/(V s)
Simulated K0, charge transfer, 100 Td: 1.19 cm^2/(V s)
  its standard error: 0.00097 cm^2/(V s)
Simulated K0, charge transfer, 1000 Td: 0.498 cm^2/(V s)
  its standard error: 0.00023 cm^2/(V s)
Simulated drift speed, 10 Td: 41.81 m/s
Simulated drift speed, 100 Td: 319.8 m/s
Simulated drift speed, 1000 Td: 1338 m/s
Cold-gas drift law, 1000 Td: 1403 m/s
K0 at 400 K for constant Qm: 1.325 cm^2/(V s)
Rough input polarizability: 1.6 angstrom^3
Capture cross section at energy kT: 1.33e-14 cm^2
Thermal average of capture: 8.82e-15 cm^2
Grazing addition / capture: 0.207 (ratio)
Polarization-only Omega: 1.06e-14 cm^2
Polarization-only / inferred Omega: 0.68 (ratio)
Polarization-only K0: 2.25 cm^2/(V s)
Example pressure: 10 mTorr
Example gas density: 3.219e+14 cm^-3
Example actual mobility: 1.277e+05 cm^2/(V s)
Example charge-transfer length: 0.398 cm
Example field at 10 Td: 0.0322 V/cm
```
